# Quarter-power and cube-root ripening laws for caps on a substrate: a program that tests the result

```python
# Ripening of spherical caps that exchange adatoms over a substrate.
# Result under test: <R>^m - <R0>^m = m g <u>^m K t, g = (m-1)^(m-1)/m^m,
# m = 4 for surface-diffusion control, m = 3 for perimeter-attachment control.
# R: curvature radius, r = R sin(theta): base radius, Rstar: critical radius,
# u = R/Rstar, Lam: diffusion resistance (the logarithm), lam = D/k: attachment
# length, xi: screening length, ell = 2 gamma Omega/kT: capillary length,
# B = Omega D c0 ell/(2 f), with cap volume (4 pi/3) f R^3.
# K = B/Lam (diffusion) or B sin(theta)/lam (attachment).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k0, k1, ndtri

theta = np.radians(60.0)
sin_t, cos_t = np.sin(theta), np.cos(theta)
shape_f = (2 - 3*cos_t + cos_t**3)/4

# ---- capillary pressure of a cap from constrained energy minimisation ----
def cap_energy(volume):
    def energy(h):
        r2 = (6*volume/(np.pi*h) - h*h)/3
        return np.pi*(r2 + h*h) - cos_t*np.pi*r2
    top = (6*volume/np.pi)**(1/3)
    return minimize_scalar(energy, bounds=(0.01*top, top), method="bounded",
                           options={"xatol": 1e-10}).fun

dv = 1e-3
pressure_numeric = (cap_energy(1 + dv) - cap_energy(1 - dv))/(2*dv)
pressure_formula = 2/(3/(4*np.pi*shape_f))**(1/3)
assert abs(pressure_numeric/pressure_formula - 1) < 1e-4

# ---- screened flux law against a many-island Laplace problem ----
def log_resistance(x):
    return k0(x)/(x*k1(x))

def solve_screening(coverage, lam_over_r):
    x = brentq(lambda z: z*z*(log_resistance(z) + lam_over_r) - 2*coverage,
               1e-8, 3.0)
    return x, log_resistance(x)

rng = np.random.default_rng(4)

def many_island_check(coverage, lam_over_r, count=2000):
    """Flux response of one island to its own edge concentration (base r = 1)."""
    disc = np.sqrt(count/coverage)
    rho = disc*np.sqrt(rng.random(count))
    z = rho*np.exp(2j*np.pi*rng.random(count))
    too_close = np.triu(np.abs(z[:, None] - z[None, :]) < 2.5, 1).any(axis=0)
    z = z[~too_close]
    n = z.size
    dist = np.abs(z[:, None] - z[None, :])
    np.fill_diagonal(dist, 1.0)
    matrix = np.ones((n + 1, n + 1))
    matrix[:n, :n] = np.log(dist)
    matrix[np.arange(n), np.arange(n)] = -lam_over_r
    matrix[n, n] = 0.0
    edge = np.zeros((n + 1, 6))
    edge[:n] = rng.standard_normal((n, 6))
    flux = np.linalg.solve(matrix, edge)[:n]
    inner = np.abs(z) < 0.8*disc
    c, j = edge[:n][inner], flux[inner]
    c = c - c.mean(axis=0)
    measured = -np.sum(c*j)/np.sum(c*c)
    _, lam_log = solve_screening(n/disc**2, lam_over_r)
    return measured*(lam_log + lam_over_r)

# mean field omits correlations between neighbours, which grow with coverage
flux_ratio = {(cov, lr): many_island_check(cov, lr)
              for cov in (0.002, 0.02) for lr in (0.0, 5.0)}
for (cov, lr), ratio in flux_ratio.items():
    assert abs(ratio - 1) < (0.10 if cov < 0.01 else 0.20), (cov, lr, ratio)

# ---- diffusion control: slow growth of the logarithm as coverage falls as 1/R ----
small_cov, step = 1e-4, 1e-3
lam_mid = solve_screening(small_cov, 0)[1]
slope_num = (solve_screening(small_cov*np.exp(-step), 0)[1]
             - solve_screening(small_cov*np.exp(step), 0)[1])/(2*step)
assert abs(slope_num/(lam_mid/(2*lam_mid - 1)) - 1) < 0.01

# ---- scaled size distributions ----
def growth_constant(m):
    return (m - 1)**(m - 1)/m**m

def survival(u, m):
    """Fraction of caps with scaled radius above u."""
    def log_s(w):
        if m == 3:
            return (-5/3*np.log(1.5 - w) - 4/3*np.log(w + 3) - 1.5/(1.5 - w))
        root2 = np.sqrt(2)
        return (-7/6*np.log(4/3 - w) - 11/12*np.log(w*w + 8*w/3 + 16/3)
                - (2/3)/(4/3 - w)
                - np.arctan((w + 4/3)/(4*root2/3))/(6*root2))
    return np.exp(log_s(u) - log_s(0.0))

def decay_rate(u, m):
    g = growth_constant(m)
    return 3*g*u**(m - 1)/(1 - u + g*u**m)

mean_u, width, cons = {}, {}, {}
for m in (3, 4):
    edge_u = m/(m - 1)
    best = minimize_scalar(lambda u: -(u - 1)/u**m, bounds=(1, 3),
                           method="bounded", options={"xatol": 1e-9})
    assert abs(-best.fun/growth_constant(m) - 1) < 1e-8
    assert abs(best.x - edge_u) < 1e-4
    for u_test in (0.6, 1.0, 1.2):
        direct = np.exp(-quad(decay_rate, 0, u_test, args=(m,))[0])
        assert abs(direct/survival(u_test, m) - 1) < 1e-7
    top = edge_u - 0.005
    mean_u[m] = quad(survival, 0, top, args=(m,))[0]
    second = 2*quad(lambda u: u*survival(u, m), 0, top)[0]
    width[m] = np.sqrt(second - mean_u[m]**2)/mean_u[m]
    # volume conservation: <u^(3-m) (u-1)> = 0
    cons[m] = quad(lambda u: survival(u, m)*decay_rate(u, m)
                   * u**(3 - m)*(u - 1), 1e-9, top)[0]
    assert abs(cons[m]) < 1e-6

def scaled_sample(m, count):
    """Evenly spaced quantiles of the derived distribution, mean set to 1."""
    u = np.linspace(0, m/(m - 1) - 1e-3, 40001)
    s = survival(u, m)
    radii = np.interp((np.arange(count) + 0.5)/count, s[::-1], u[::-1])
    return radii/radii.mean()

def gaussian_sample(relative_width, count):
    return 1 + relative_width*ndtri((np.arange(count) + 0.5)/count)

def shape_distance(radii, m):
    """Largest difference between actual and derived surviving fractions."""
    u = np.sort(radii)/radii.mean()*mean_u[m]
    u = np.minimum(u, m/(m - 1) - 1e-3)
    actual = 1 - (np.arange(u.size) + 0.5)/u.size
    return np.max(np.abs(actual - survival(u, m)))

# ---- direct evolution of many caps (unit: B = 1) ----
def ripen(radii, power, resistance, growth, capillary=0.0):
    """Adatom level s is found at each step from conservation of volume."""
    root = np.cbrt if power == 3 else (lambda a: np.sqrt(np.sqrt(a)))
    R = np.array(radii, dtype=float)
    y = R**power
    volume, start, t, s = np.sum(R*R*R), R.mean(), 0.0, None
    history = [(0.0, start, np.nan, np.nan, R.std()/start)]
    while R.mean() < growth*start:
        assert R.size > 50
        conduct = 1/resistance(R)
        if capillary:
            level = np.expm1(np.minimum(capillary/R, 50))/capillary
        else:
            level = 1/R
        if s is None:
            s = np.sum(conduct*level)/np.sum(conduct)
        dt = 0.01*R.mean()**4/conduct.mean()
        coef = power*dt*conduct*(R if power == 4 else 1.0)
        for _ in range(2):
            trial = root(np.maximum(y + coef*(s - level), 0))
            s += (volume - np.sum(trial*trial*trial))/(3*dt*conduct.sum())
        mean_r, mean_inv = R.mean(), np.mean(1/R)
        y = y + coef*(s - level)
        y = y[y > 0]
        R = root(y)
        t += dt
        history.append((t, R.mean(), s*mean_r, s/mean_inv, R.std()/R.mean()))
    return np.array(history).T, R

def time_at(history, radius):
    return np.interp(radius, np.maximum.accumulate(history[1]), history[0])

def inverse_exponent(history, first, ratio):
    """m from three radii in geometric series; free of the time origin."""
    t1, t2, t3 = time_at(history, first*ratio**np.arange(3))
    return np.log((t3 - t2)/(t2 - t1))/np.log(ratio)

laws = {4: lambda R: np.ones_like(R), 3: lambda R: 1/R}
rate_ratio, m_scaled, m_gauss = {}, {}, {}
kept_shape, gauss_width, memory = {}, {}, {}
narrow, wide = 0.05, 0.20
for m in (4, 3):
    hist, final = ripen(scaled_sample(m, 12000), m, laws[m], 2.7)
    t1, t2 = time_at(hist, np.array([1.2, 2.6]))
    measured = (2.6**m - 1.2**m)/(t2 - t1)
    rate_ratio[m] = measured/(m*growth_constant(m)*mean_u[m]**m)
    assert abs(rate_ratio[m] - 1) < 0.03, (m, rate_ratio[m])
    m_scaled[m] = inverse_exponent(hist, 1.2, 1.45)
    critical = hist[3] if m == 4 else hist[2]
    assert abs(np.nanmean(critical) - 1) < 0.02
    # a few hundred caps remain, so the far tail is thinly sampled
    kept_shape[m] = shape_distance(final, m)
    assert kept_shape[m] < 0.05, (m, kept_shape[m])
    # another start: same exponent, though its width relaxes only slowly
    hist, final = ripen(gaussian_sample(0.15, 20000), m, laws[m], 4.0)
    m_gauss[m] = inverse_exponent(hist, 2.0, 1.4)
    halfway = np.argmax(hist[1] >= 2.0)
    gauss_width[m] = (hist[4][halfway], hist[4][-1])
    assert abs(1/m_gauss[m] - 1/m) < 0.03, (m, m_gauss[m])
    # narrow and wide starts grow more alike
    memory[m] = [ripen(gaussian_sample(w, 10000), m, laws[m], 3.0)[0][4][-1]
                 for w in (narrow, wide)]
    assert abs(memory[m][1] - memory[m][0]) < wide - narrow, (m, memory[m])

# ---- worked example: rough regime of liquid indium droplets ----
T = 500.0                         # K
gamma = 0.55                      # J/m^2
omega = 0.027                     # nm^3
R0 = 50.0                         # nm
coverage = 0.02
site = 0.4                        # nm
attempt = 1e13                    # 1/s
E_diff, E_form, E_coh, E_barrier = 0.3, 0.4, 2.5, 0.4     # eV
kT = const.k*T/const.e            # eV
ell = 2*gamma*omega*1e-27/(const.k*T)*1e9                 # nm
D = site**2*attempt/4*np.exp(-E_diff/kT)                  # nm^2/s
c0 = np.exp(-E_form/kT)/site**2                           # 1/nm^2
B = omega*D*c0*ell/(2*shape_f)                            # nm^4/s
r0 = R0*sin_t
density = coverage/(np.pi*r0**2)
x0, Lam = solve_screening(coverage, 0.0)
xi = r0/x0
lam_fast, lam_slow = site, site*np.exp(E_barrier/kT)
K = {4: B/Lam, 3: B*sin_t/lam_slow}
slope = {m: m*growth_constant(m)*mean_u[m]**m*K[m] for m in (3, 4)}
double = {m: (2**m - 1)*R0**m/slope[m] for m in (3, 4)}   # s

def full_resistance(lam_nm, count):
    lam = lam_nm/R0
    x_start, _ = solve_screening(coverage, lam/sin_t)
    state = {"xi": sin_t/x_start}
    per_cap = coverage/(np.pi*sin_t**2)/count
    def resistance(R):
        r = R*sin_t
        x = r/state["xi"]
        total = k0(x)/(x*k1(x)) + lam/r
        state["xi"] = (2*np.pi*per_cap*np.sum(1/total))**-0.5
        return total
    return resistance

count = 12000
unit_time = R0**4/B
hist_log, _ = ripen(scaled_sample(4, count), 4,
                    full_resistance(lam_fast, count), 3.2)
m_log = inverse_exponent(hist_log, 1.5, 1.45)
ratio_log = time_at(hist_log, 2.0)*unit_time/double[4]
assert m_scaled[4] + 0.03 < m_log < 4.6, m_log
hist_gt, _ = ripen(scaled_sample(4, count), 4, laws[4], 2.02, ell/R0)
ratio_gt = time_at(hist_gt, 2.0)*unit_time*Lam/double[4]
hist_mix, _ = ripen(scaled_sample(3, count), 3,
                    full_resistance(lam_slow, count), 2.02)
ratio_mix = time_at(hist_mix, 2.0)*unit_time/double[3]
for ratio in (ratio_log, ratio_gt, ratio_mix):
    assert 0.7 < ratio < 1.4, ratio

desorb = attempt*np.exp(-(E_coh - E_form)/kT)
desorb_length = np.sqrt(D/desorb)
evaporated = omega*c0*desorb*double[3]
film = density*4*np.pi/3*shape_f*R0**3
reservoir = c0*omega/film
Lam_double = solve_screening(coverage/2, 0.0)[1]
assert desorb_length > 100*xi and evaporated < 0.01*R0 and reservoir < 0.01

print(f"cap pressure/gamma at V=1: minimised {pressure_numeric:.5f}, "
      f"2/R {pressure_formula:.5f}")
for (cov, lr), ratio in flux_ratio.items():
    print(f"flux, many islands/mean field, coverage {cov}, lam/r {lr}: {ratio:.3f}")
print(f"dLam/dlnR at coverage {small_cov:g}: {slope_num:.4f} (Lam {lam_mid:.3f})")
for m in (4, 3):
    print(f"m={m}: g {growth_constant(m):.6f}, <u> {mean_u[m]:.5f}, "
          f"relative width {width[m]:.4f}")
    print(f"m={m}: largest R/<R> in derived distribution "
          f"{m/(m - 1)/mean_u[m]:.4f}")
    print(f"m={m}: simulated/derived growth rate {rate_ratio[m]:.4f}, "
          f"inverse exponent {m_scaled[m]:.3f}")
    print(f"m={m}: derived start, final shape distance {kept_shape[m]:.4f}")
    print(f"m={m}: Gaussian start 0.15, exponent {1/m_gauss[m]:.4f}, width at "
          f"growth 2 and 4: {gauss_width[m][0]:.4f}, {gauss_width[m][1]:.4f}")
    print(f"m={m}: widths {narrow:.2f} and {wide:.2f} become, at growth 3, "
          f"{memory[m][0]:.4f} and {memory[m][1]:.4f}")
print(f"temperature {T:.0f} K, kT {kT:.5f} eV, contact angle "
      f"{np.degrees(theta):.0f} deg, f {shape_f:.5f}")
print(f"surface energy {gamma} J/m^2, atomic volume {omega} nm^3")
print(f"site spacing {site} nm, attempt rate {attempt:.0e} 1/s")
print(f"energies: diffusion {E_diff}, adatom formation {E_form}, "
      f"cohesion {E_coh}, barrier {E_barrier} eV")
print(f"initial mean R {R0:.0f} nm, base radius {r0:.2f} nm, coverage {coverage}")
print(f"capillary length {ell:.3f} nm, ell/R {ell/R0:.4f}")
print(f"D {D:.3e} nm^2/s, c0 {c0:.3e} 1/nm^2, B {B:.3e} nm^4/s")
print(f"cap density {density:.3e} 1/nm^2, mean spacing {density**-0.5:.0f} nm")
print(f"no barrier: screening length {xi:.1f} nm, Lam {Lam:.3f}")
print(f"attachment length: no barrier {lam_fast:.2f} nm, barrier {lam_slow:.0f} nm")
print(f"lam/r: no barrier {lam_fast/r0:.4f}, barrier {lam_slow/r0:.1f}")
print(f"lam with barrier over initial Lam without barrier: {lam_slow/Lam:.0f} nm")
print(f"K diffusion {K[4]:.3e} nm^4/s, K attachment {K[3]:.3e} nm^3/s")
print(f"slope of <R>^4 {slope[4]:.3e} nm^4/s, of <R>^3 {slope[3]:.3e} nm^3/s")
print(f"doubling time, diffusion: {double[4]:.3e} s = {double[4]/3600:.2f} h")
print(f"doubling time, attachment: {double[3]:.3e} s = {double[3]/3600:.2f} h")
for hours in (1, 10, 100):
    radius = {m: (R0**m + slope[m]*3600*hours)**(1/m) for m in (3, 4)}
    print(f"ideal-law mean R after {hours} h: diffusion {radius[4]:.1f} nm, "
          f"attachment {radius[3]:.1f} nm")
print(f"Lam after doubling, no barrier: {Lam_double:.3f}")
print(f"changing logarithm: doubling time x {ratio_log:.3f}, "
      f"effective exponent {1/m_log:.4f}")
print(f"local estimate 1/(4+1/(2Lam-1)) after doubling: "
      f"{1/(4 + 1/(2*Lam_double - 1)):.4f}")
print(f"full Gibbs-Thomson exponential, diffusion: doubling time x {ratio_gt:.3f}")
print(f"diffusion resistance in attachment case: doubling time x {ratio_mix:.3f}")
print(f"adatom path before desorption {desorb_length:.2e} nm")
print(f"evaporated thickness in attachment doubling time {evaporated:.2e} nm")
print(f"adatoms/atoms in caps {reservoir:.2e}, site occupation {c0*site**2:.2e}")
print(f"diffusion relaxation time xi^2/D, no barrier: {xi**2/D:.2e} s")
print("all good")
```

Running it gives:

```
cap pressure/gamma at V=1: minimised 1.73647, 2/R 1.73647
flux, many islands/mean field, coverage 0.002, lam/r 0.0: 1.007
flux, many islands/mean field, coverage 0.002, lam/r 5.0: 0.998
flux, many islands/mean field, coverage 0.02, lam/r 0.0: 0.968
flux, many islands/mean field, coverage 0.02, lam/r 5.0: 1.002
dLam/dlnR at coverage 0.0001: 0.5526 (Lam 5.199)
m=4: g 0.105469, <u> 1.03382, relative width 0.1520
m=4: largest R/<R> in derived distribution 1.2897
m=4: simulated/derived growth rate 0.9931, inverse exponent 4.007
m=4: derived start, final shape distance 0.0044
m=4: Gaussian start 0.15, exponent 0.2427, width at growth 2 and 4: 0.1702, 0.1638
m=4: widths 0.05 and 0.20 become, at growth 3, 0.1588 and 0.1643
m=3: g 0.148148, <u> 1.00000, relative width 0.2151
m=3: largest R/<R> in derived distribution 1.5000
m=3: simulated/derived growth rate 0.9954, inverse exponent 2.991
m=3: derived start, final shape distance 0.0015
m=3: Gaussian start 0.15, exponent 0.3251, width at growth 2 and 4: 0.2361, 0.2258
m=3: widths 0.05 and 0.20 become, at growth 3, 0.2224 and 0.2326
temperature 500 K, kT 0.04309 eV, contact angle 60 deg, f 0.15625
surface energy 0.55 J/m^2, atomic volume 0.027 nm^3
site spacing 0.4 nm, attempt rate 1e+13 1/s
energies: diffusion 0.3, adatom formation 0.4, cohesion 2.5, barrier 0.4 eV
initial mean R 50 nm, base radius 43.30 nm, coverage 0.02
capillary length 4.302 nm, ell/R 0.0860
D 3.786e+08 nm^2/s, c0 5.808e-04 1/nm^2, B 8.175e+04 nm^4/s
cap density 3.395e-06 1/nm^2, mean spacing 543 nm
no barrier: screening length 319.8 nm, Lam 2.182
attachment length: no barrier 0.40 nm, barrier 4304 nm
lam/r: no barrier 0.0092, barrier 99.4
lam with barrier over initial Lam without barrier: 1972 nm
K diffusion 3.746e+04 nm^4/s, K attachment 1.645e+01 nm^3/s
slope of <R>^4 1.805e+04 nm^4/s, of <R>^3 7.310e+00 nm^3/s
doubling time, diffusion: 5.193e+03 s = 1.44 h
doubling time, attachment: 1.197e+05 s = 33.25 h
ideal-law mean R after 1 h: diffusion 91.9 nm, attachment 53.3 nm
ideal-law mean R after 10 h: diffusion 160.0 nm, attachment 72.9 nm
ideal-law mean R after 100 h: diffusion 284.0 nm, attachment 140.2 nm
Lam after doubling, no barrier: 2.584
changing logarithm: doubling time x 1.082, effective exponent 0.2384
local estimate 1/(4+1/(2Lam-1)) after doubling: 0.2359
full Gibbs-Thomson exponential, diffusion: doubling time x 0.957
diffusion resistance in attachment case: doubling time x 1.076
adatom path before desorption 2.36e+08 nm
evaporated thickness in attachment doubling time 1.28e-08 nm
adatoms/atoms in caps 5.65e-05, site occupation 9.29e-05
diffusion relaxation time xi^2/D, no barrier: 2.70e-04 s
all good
```
